# Inelastic scattering angles: characteristic angle, cut-off and collected fraction

I want the share of core-loss scattering that passes an aperture centred on the beam. I need three things: the momentum transfer as a function of angle, the angular distribution at fixed energy loss, and an upper limit for the integral over angle.

## Premises and notation

A fast electron of rest mass $m$, kinetic energy $E_0$ and wave number $k_0$ loses the energy $E$, leaves with wave number $k_1$, and is deflected by the angle $\theta$. The speed before the collision is $v$, and $\gamma = 1+E_0/mc^2$. The momentum given to the solid is $\hbar\mathbf q=\hbar(\mathbf k_0-\mathbf k_1)$. All angles are in radians in the formulas, and apertures are given by their semi-angle $\beta$.

I assume:

1. The beam is parallel, and each electron scatters once.
2. The first Born approximation holds with an unretarded Coulomb interaction. I leave out exchange and the spin of the fast electron.
3. The loss is small, $E\ll E_0$, and the angles are small, $\theta\ll1$.
4. The transition is dipolar, with an isotropic dipole tensor, up to a cut-off angle $\theta_c$. Beyond $\theta_c$ I set the intensity to zero.

Premise 4 defines a model distribution. I place its cut-off at the Bethe ridge, the angle at which a free electron at rest would take up the energy $E$.

## Momentum transfer and the characteristic angle

The cosine rule for the triangle of wave vectors gives

$$q^2=k_0^2+k_1^2-2k_0k_1\cos\theta=(k_0-k_1)^2+4k_0k_1\sin^2\frac{\theta}{2}.$$

The first term is the momentum transfer that remains at zero deflection. To find it I use the relativistic relation between momentum and kinetic energy:

$$(\hbar ck_0)^2=E_0(E_0+2mc^2),$$

$$(\hbar ck_1)^2=(E_0-E)(E_0-E+2mc^2)=(\hbar ck_0)^2-2E(E_0+mc^2)+E^2.$$

Dividing the second line by the first suggests the definition

$$\theta_E=\frac{E(E_0+mc^2)}{E_0(E_0+2mc^2)},$$

with which

$$\frac{k_1^2}{k_0^2}=1-2\theta_E+\frac{E^2}{(\hbar ck_0)^2}.$$

To first order in $E$ the square root is $k_1/k_0=1-\theta_E$, so $k_0-k_1=k_0\theta_E$.

The same angle can be written with the speed. The total energy is $E_0+mc^2=\gamma mc^2$ and the momentum is $\hbar k_0=\gamma mv$, hence

$$\theta_E=\frac{E\,\gamma mc^2}{(\gamma mvc)^2}=\frac{E}{\gamma mv^2}.$$

In the second term of $q^2$ I put $k_1\to k_0$ and $\sin(\theta/2)\to\theta/2$, to leading order in premise 3. This leaves

$$q^2=k_0^2(\theta^2+\theta_E^2).$$

The two parts are perpendicular: $k_0\theta_E$ lies along the beam and $k_0\theta$ across it.

## The angular distribution

At fixed $E$, premise 2 gives

$$\frac{d^2\sigma}{d\Omega\,dE}=\frac{C(E)}{q^4}\sum_{i,f}\Big|\langle f|\sum_j e^{i\mathbf q\cdot\mathbf r_j}|i\rangle\Big|^2\delta(E-E_f+E_i).$$

The factor $q^{-4}$ is the square of the Fourier transform of the Coulomb potential. The factor $C(E)$ holds the wave numbers, the constants and the weight of the initial states, none of which depends on $\theta$.

I expand the exponential in $\mathbf q$. The constant term vanishes because $|i\rangle$ and $|f\rangle$ are orthogonal. The next term is $i\mathbf q\cdot\langle f|\sum_j\mathbf r_j|i\rangle$. Its square, summed over the states, is a quadratic form in $\mathbf q$. For an isotropic tensor this form is $q^2$ times a function of $E$ alone. Therefore

$$\frac{d^2\sigma}{d\Omega\,dE}\propto\frac{1}{q^2}\propto\frac{1}{\theta^2+\theta_E^2}.$$

This is a Lorentzian in angle, and $\theta_E$ is its half width at half maximum: at $\theta=\theta_E$ the intensity per solid angle is half the forward value.

## Why a cut-off is needed, and where I put it

With $d\Omega=2\pi\theta\,d\theta$, the integrated Lorentzian grows as a logarithm of its upper limit. A total therefore needs $\theta_c$.

At the Bethe ridge a free electron, initially at rest, receives both $E$ and $\hbar q$. Its own energy–momentum relation requires

$$(\hbar cq)^2=E(E+2mc^2).$$

I insert this into the cosine rule, together with the expression for $k_1^2$. The terms in $E^2$ cancel:

$$\cos\theta_r=\frac{(\hbar ck_0)^2-E(E_0+2mc^2)}{(\hbar c)^2k_0k_1}=\frac{(E_0+2mc^2)(E_0-E)}{(\hbar c)^2k_0k_1}.$$

Squaring and using both momentum relations,

$$\cos^2\theta_r=\frac{(E_0+2mc^2)(E_0-E)}{E_0(E_0-E+2mc^2)},$$

$$\sin^2\theta_r=\frac{2mc^2E}{E_0(E_0+2mc^2-E)}.$$

For small loss and small angle I drop $E$ in the last bracket and replace the sine by its argument. Calling the result $\theta_c$ and comparing with the definition of $\theta_E$,

$$\theta_c^2=\frac{2mc^2E}{E_0(E_0+2mc^2)}=\theta_E\,\frac{2mc^2}{E_0+mc^2}=\frac{2\theta_E}{\gamma}.$$

So $\theta_c=\sqrt{2\theta_E/\gamma}$, which becomes $\sqrt{2\theta_E}$ in the slow limit $\gamma\to1$.

## Collected fraction

The integral I need is

$$\int_0^\beta\frac{\theta\,d\theta}{\theta^2+\theta_E^2}=\frac12\ln\!\left(1+\frac{\beta^2}{\theta_E^2}\right).$$

The constant prefactors cancel in the ratio to the same integral taken up to $\theta_c$. For $\beta\le\theta_c$,

$$\boxed{F(\beta)=\frac{\ln(1+\beta^2/\theta_E^2)}{\ln(1+\theta_c^2/\theta_E^2)}},\qquad \frac{\theta_c^2}{\theta_E^2}=\frac{2}{\gamma\theta_E}.$$

For $\beta>\theta_c$ the model gives $F=1$.

I can check the small-angle step, because the integral also closes with the full kinematics. At fixed $E$ the cosine rule gives $d(q^2)=2k_0k_1\sin\theta\,d\theta$, so integrating $1/q^2$ over solid angle gives a logarithm of $q$:

$$F_{\rm full}(\beta)=\frac{\ln(q_\beta/q_{\min})}{\ln(q_r/q_{\min})}.$$

Here $q_{\min}=k_0-k_1$, $q_\beta$ is the momentum transfer at $\theta=\beta$, and $q_r$ is its value on the ridge. This form keeps the dipole premise and drops the expansions in $E$ and $\theta$.

## Median angle

Half of the scattering lies inside $\theta_m$ when $F(\theta_m)=1/2$. Removing the logarithms,

$$1+\frac{\theta_m^2}{\theta_E^2}=\sqrt{1+\frac{\theta_c^2}{\theta_E^2}},$$

$$\theta_m^2=\theta_E\left(\sqrt{\theta_E^2+\theta_c^2}-\theta_E\right).$$

With $u=\theta_E/\theta_c$ this reads

$$\frac{\theta_m}{\sqrt{\theta_E\theta_c}}=\sqrt{\sqrt{1+u^2}-u}=1-\frac u2+O(u^2).$$

For $\theta_c\gg\theta_E$ the median is therefore $\theta_m\approx\sqrt{\theta_E\theta_c}$, the geometric mean of the two angles. Since $\sqrt{1+u^2}<1+u$, the geometric mean lies above the median of the model.

The median also lies above the half width $\theta_E$ whenever $\theta_c^2>3\theta_E^2$, as the formula for $\theta_m$ shows. The intensity per solid angle is highest on the axis, but the ring between $\theta$ and $\theta+d\theta$ has an area proportional to $\theta$, which shifts weight outwards.

## Illustration: the copper $L_3$ edge

I take $E_0=$ 80 keV, a loss $E=$ 931 eV at the Cu $L_3$ edge, and an aperture of semi-angle $\beta=$ 10 mrad. The rest energy is $mc^2=$ 511.0 keV, so $\gamma=$ 1.157.

The formulas give, in order:

| Quantity | Value |
|---|---|
| Characteristic angle $\theta_E$ | 6.24 mrad |
| Cut-off angle $\theta_c=\sqrt{2\theta_E/\gamma}$ | 104 mrad |
| Ratio $\theta_c/\theta_E$ | 16.6 |
| Median angle $\theta_m$ | 24.7 mrad |
| Geometric mean $\sqrt{\theta_E\theta_c}$ | 25.5 mrad |
| Collected fraction $F(\beta)$ | 0.226 |
| Same fraction with full kinematics, $F_{\rm full}(\beta)$ | 0.225 |

The two fractions agree within 1 per cent, so for these inputs the expansions in energy loss and angle change the answer by less than that. The geometric mean exceeds the median by 3.0 per cent.

The aperture is wider than $\theta_E$, yet it collects less than half of the model's scattering at this loss. To collect half, its semi-angle must be opened to $\theta_m=$ 24.7 mrad.